# Bounds on neglected terms in ab initio surface phase diagrams: a program that tests the result

```python
"""Bounds on terms neglected in ab initio surface phase diagrams.
Result under test, per area of one surface:
  pressure term       = p*w to first order (w = excess thickness)
  vibrational change <= n*|ln r|*U(omega)/a  (n paired modes per site, r < 1)
  configurational lowering <= kT*ln(2)/a     (two-state sites of area a)
r = frequency ratio, U = mean energy of a mode, T = temperature.
Energies are in meV, lengths in angstrom, mode quanta hbar*omega in meV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import logsumexp

K_B = const.k / const.e * 1e3                     # meV/K
ATM = const.atm * 1e-30 / const.e * 1e3           # meV/A^3 for 1 atm
area, width, T = 10.0, 3.0, 600.0
kT = K_B * T
quantum, n_modes = 30.0, 3


def mode_free(q, temp):
    t = K_B * temp
    return t * np.log(2 * np.sinh(q / (2 * t)))


def mode_energy(q, temp):
    return 0.5 * q / np.tanh(q / (2 * K_B * temp))


def level_sum(q, temp):
    """Free energy and mean energy from the oscillator levels."""
    levels = q * (np.arange(4000) + 0.5)
    logs = -levels / (K_B * temp)
    log_z = logsumexp(logs)
    return -K_B * temp * log_z, np.sum(levels * np.exp(logs - log_z))


# ---- Pressure: relaxed stack of layers, energies in eV here ----
def morse(x):
    return (1 - np.exp(-1.5 * (x - 2.5)))**2 - 1


layers, envelope = 10, 5.0


def bulk_layer(force):
    res = minimize_scalar(lambda d: morse(d) + morse(2 * d) + force * d,
                          bounds=(1.8, 3.2), method="bounded",
                          options={"xatol": 1e-9})
    return res.fun, res.x


def slab(force):
    def enthalpy(d):
        return (np.sum(morse(d)) + np.sum(morse(d[1:] + d[:-1]))
                + force * (np.sum(d) + envelope))
    res = minimize(enthalpy, np.full(layers - 1, 2.4), method="BFGS",
                   options={"gtol": 1e-6})
    return res.fun, np.sum(res.x) + envelope


test_atm = 1000.0
force = test_atm * ATM * area / 1e3               # eV/A per surface cell
h0, d0 = bulk_layer(0.0)
hp, _ = bulk_layer(force)
s0, length0 = slab(0.0)
sp, _ = slab(force)
stack_w = length0 - layers * d0
stack_exact = ((sp - layers * hp) - (s0 - layers * h0)) * 1e3 / area
stack_linear = test_atm * ATM * stack_w
assert abs(stack_exact / stack_linear - 1) < 2e-3   # remainder is order p^2

# ---- Vibrations: closed forms and bounds against level sums ----
for temp in (300.0, 600.0, 1000.0):
    for q in (20.0, 30.0, 60.0, 400.0):
        f_hi, u_hi = level_sum(q, temp)
        assert abs(f_hi - mode_free(q, temp)) < 1e-6
        assert abs(u_hi - mode_energy(q, temp)) < 1e-6
        t = K_B * temp
        assert t <= u_hi <= t + q**2 / (12 * t)
        for r in (0.5, 0.7, 0.9):
            f_lo, u_lo = level_sum(r * q, temp)
            change = abs(f_lo - f_hi)
            assert -np.log(r) * u_lo <= change <= -np.log(r) * u_hi


def vib_change(r, temp):
    return n_modes * (mode_free(r * quantum, temp)
                      - mode_free(quantum, temp)) / area


def vib_bound(r, temp):
    return n_modes * abs(np.log(r)) * mode_energy(quantum, temp) / area


limit_T = {r: brentq(lambda x: abs(vib_change(r, x)) - 10, 100, 3000)
           for r in (0.7, 0.5)}


# ---- Chain fixed at one end: outer spring weakened by r^2 ----
def chain(outer_factor, n=30):
    springs = np.full(n, quantum**2)              # (hbar^2) * spring / mass
    springs[-1] *= outer_factor
    dyn = np.diag(springs + np.append(springs[1:], 0.0))
    dyn -= np.diag(springs[1:], 1) + np.diag(springs[1:], -1)
    quanta = np.sqrt(np.linalg.eigvalsh(dyn))
    return np.sum(mode_free(quanta, T)), np.trace(dyn)


f_soft, tr_soft = chain(0.25)
f_ref, tr_ref = chain(1.0)
chain_exact = f_soft - f_ref
chain_classical = kT * np.log(0.5)
chain_formula = chain_classical + (tr_soft - tr_ref) / (24 * kT)
assert abs(chain_exact - chain_formula) < 0.05    # next order in 1/T

# ---- Configurations: all states of a periodic 4 x 4 lattice ----
sites = 16
codes = np.arange(2**sites)
bits = (codes[:, None] >> np.arange(sites)) & 1
grid = bits.reshape(-1, 4, 4)
number = bits.sum(axis=1)
bonds = sum((grid * np.roll(grid, 1, axis=ax)).sum(axis=(1, 2))
            for ax in (1, 2))


def lattice(mu, v):
    """Lowering of gamma, coverage and gap bound; mu is relative to eps."""
    w = v * bonds - mu * number
    ground = np.argmin(w)
    logs = -(w - w[ground]) / kT
    log_z = logsumexp(logs)
    coverage = np.sum(number * np.exp(logs - log_z)) / sites
    changed = np.sum(bits != bits[ground], axis=1)
    other = changed > 0
    gap = np.min((w - w[ground])[other] / changed[other])
    bound = kT * np.log1p(np.exp(-gap / kT)) / area
    return kT * log_z / (sites * area), coverage, bound


conf_max = kT * np.log(2) / area
for v in (-150.0, 0.0, 150.0):
    for mu in (-400.0, -300.0, -100.0, 0.0, 100.0, 300.0, 700.0):
        low, _, bound = lattice(mu, v)
        assert -1e-10 <= low <= bound + 1e-10
        assert bound <= conf_max + 1e-10
        if v == 0:
            ideal = kT * np.log1p(np.exp(-abs(mu) / kT)) / area
            assert abs(low - ideal) < 1e-9
mu10 = brentq(lambda m: lattice(m, 0.0)[1] - 0.1, -400, 0)
mu90 = brentq(lambda m: lattice(m, 0.0)[1] - 0.9, 0, 400)
assert abs(mu90 - mu10 - 2 * kT * np.log(9)) < 1e-6
conf_away = lattice(200.0, 0.0)[0]
conf_attract = lattice(-300.0, -150.0)[0]
conf_repel = lattice(0.0, 150.0)[0]
assert conf_attract < 0.2 * conf_max
w_all = 150.0 * bonds - 300.0 * number
missing = (min(w_all[0], w_all[-1]) - w_all.min()) / (sites * area)
assert missing > conf_max

# ---- Boundary pressure from site occupation and level sums ----
eps = -300.0                                     # meV, relative to gas at p0


def half_log_pressure(r):
    f_empty = n_modes * level_sum(quantum, T)[0]
    f_full = n_modes * level_sum(r * quantum, T)[0]

    def excess(log_p):
        full = np.exp(-(eps + f_full - 0.5 * kT * log_p) / kT)
        empty = np.exp(-f_empty / kT)
        return full / (full + empty) - 0.5
    return brentq(excess, -60, 30)


log_shift = {r: half_log_pressure(r) - half_log_pressure(1.0)
             for r in (0.7, 0.5)}
for r in log_shift:
    assert abs(log_shift[r] - 2 * area * vib_change(r, T) / kT) < 1e-6


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Site area a", area, "A^2", 1)
show("Excess thickness w", width, "A", 1)
show("Temperature", T, "K", 0)
show("Thermal energy kT", kT, "meV", 2)
show("1 atm as energy density", ATM, "meV/A^3", 6)
show("p*w at 1 atm", ATM * width, "meV/A^2", 5)
show("p*w at 100 atm", 100 * ATM * width, "meV/A^2", 3)
show("Pressure where p*w = 1 meV/A^2", 1 / (ATM * width), "atm", 0)
show("Layer stack: test pressure", test_atm, "atm", 0)
show("Layer stack: excess thickness, both faces", stack_w, "A", 4)
show("Layer stack: exact change, both faces", stack_exact, "meV/A^2", 5)
show("Layer stack: p*w, both faces", stack_linear, "meV/A^2", 5)
show("Reference mode quantum", quantum, "meV", 1)
print("Paired modes per site:", n_modes)
show("Mean mode energy U at 600 K", mode_energy(quantum, T), "meV", 2)
for r in (0.7, 0.5):
    for temp in (300.0, 600.0, 1000.0):
        print(f"Vibrations r={r}, {temp:.0f} K: change "
              f"{vib_change(r, temp):.2f}, bound "
              f"{vib_bound(r, temp):.2f} meV/A^2")
    show(f"T where |change| = 10 meV/A^2, r={r}", limit_T[r], "K", 0)
show("Chain, outer r=0.5: exact change", chain_exact, "meV", 3)
show("Chain: classical kT ln r", chain_classical, "meV", 3)
show("Chain: with quantum correction", chain_formula, "meV", 3)
for temp in (300.0, 600.0, 1000.0):
    show(f"Three new 60 meV modes, {temp:.0f} K",
         3 * mode_free(60.0, temp) / area, "meV/A^2", 2)
show("One new 400 meV mode, 600 K", mode_free(400.0, T) / area,
     "meV/A^2", 2)
show("Configurational maximum kT ln2/a", conf_max, "meV/A^2", 3)
show("Independent sites, 200 meV from boundary", conf_away, "meV/A^2", 3)
show("Coverage 0.1 to 0.9: width in mu", mu90 - mu10, "meV", 1)
show("Same width: pressure factor, diatomic gas",
     np.exp(2 * (mu90 - mu10) / kT), "", 0)
show("Attraction -150 meV, at boundary mu-eps=-300 meV",
     conf_attract, "meV/A^2", 3)
show("  part from two degenerate states of the finite cell",
     conf_max / sites, "meV/A^2", 3)
show("Repulsion +150 meV, at boundary mu-eps=0", conf_repel,
     "meV/A^2", 3)
show("Ordered phase omitted, +150 meV, mu-eps=300 meV: error",
     missing, "meV/A^2", 2)
for r in (0.7, 0.5):
    show(f"Boundary shift in mu, r={r}", area * vib_change(r, T),
         "meV", 1)
    show(f"Boundary pressure multiplied by, r={r}",
         np.exp(log_shift[r]), "", 4)
total = ATM * width + vib_bound(0.5, T) + conf_max
show("Sum of three bounds, 1 atm, 600 K, r=0.5", total, "meV/A^2", 2)
print("verified")
```

Running it gives:

```
Site area a: 10.0 A^2
Excess thickness w: 3.0 A
Temperature: 600 K
Thermal energy kT: 51.70 meV
1 atm as energy density: 0.000632 meV/A^3
p*w at 1 atm: 0.00190 meV/A^2
p*w at 100 atm: 0.190 meV/A^2
Pressure where p*w = 1 meV/A^2: 527 atm
Layer stack: test pressure: 1000 atm
Layer stack: excess thickness, both faces: 2.5629 A
Layer stack: exact change, both faces: 1.62121 meV/A^2
Layer stack: p*w, both faces: 1.62081 meV/A^2
Reference mode quantum: 30.0 meV
Paired modes per site: 3
Mean mode energy U at 600 K: 53.15 meV
Vibrations r=0.7, 300 K: change -2.98, bound 3.07 meV/A^2
Vibrations r=0.7, 600 K: change -5.64, bound 5.69 meV/A^2
Vibrations r=0.7, 1000 K: change -9.29, bound 9.31 meV/A^2
T where |change| = 10 meV/A^2, r=0.7: 1078 K
Vibrations r=0.5, 300 K: change -5.70, bound 5.97 meV/A^2
Vibrations r=0.5, 600 K: change -10.91, bound 11.05 meV/A^2
Vibrations r=0.5, 1000 K: change -18.02, bound 18.10 meV/A^2
T where |change| = 10 meV/A^2, r=0.5: 548 K
Chain, outer r=0.5: exact change: -36.916 meV
Chain: classical kT ln r: -35.838 meV
Chain: with quantum correction: -36.926 meV
Three new 60 meV modes, 300 K: 8.20 meV/A^2
Three new 60 meV modes, 600 K: 3.17 meV/A^2
Three new 60 meV modes, 1000 K: -8.84 meV/A^2
One new 400 meV mode, 600 K: 20.00 meV/A^2
Configurational maximum kT ln2/a: 3.584 meV/A^2
Independent sites, 200 meV from boundary: 0.107 meV/A^2
Coverage 0.1 to 0.9: width in mu: 227.2 meV
Same width: pressure factor, diatomic gas: 6561
Attraction -150 meV, at boundary mu-eps=-300 meV: 0.242 meV/A^2
  part from two degenerate states of the finite cell: 0.224 meV/A^2
Repulsion +150 meV, at boundary mu-eps=0: 2.171 meV/A^2
Ordered phase omitted, +150 meV, mu-eps=300 meV: error: 15.00 meV/A^2
Boundary shift in mu, r=0.7: -56.4 meV
Boundary pressure multiplied by, r=0.7: 0.1127
Boundary shift in mu, r=0.5: -109.1 meV
Boundary pressure multiplied by, r=0.5: 0.0147
Sum of three bounds, 1 atm, 600 K, r=0.5: 14.64 meV/A^2
verified
```
